\section{Inferring hydrogen energies in Mg-doped GaN from a self-consistent Fermi level}

\subsection{Conventions and the neutrality theorem}

The Fermi level $E_F$ is measured from the valence-band edge, charges $z$ are in units of $e>0$, and $T>0$ is fixed. Carriers are nondegenerate and defects dilute. A species $i$ that exchanges freely with its reservoir has density $c_i\propto\exp[-(E_i+z_iE_F)/kT]$, where $E_i$ is its formation energy at $E_F=0$ and fixed chemical potentials. Holes ($z=+1$, density $p$) and electrons ($z=-1$, density $n$) obey the same law and are included in the sums over $i$. A centre of fixed total density $N_T$ occupies its states $s$ with probabilities $P_s\propto g_s\exp[-(E_s+z_sE_F)/kT]$, where $g_s$ is a multiplicity. The charge density is
\begin{equation}
\frac{\rho}{e}=\sum_i z_ic_i+\sum_T N_T\langle z\rangle_T .
\label{eq:rho}
\end{equation}

Differentiation gives $dc_i/dE_F=-z_ic_i/kT$. For a fixed-density centre, the normalisation of $P_s$ also changes, so that $d\langle z\rangle_T/dE_F=-(\langle z^2\rangle_T-\langle z\rangle_T^2)/kT$. Hence
\begin{equation}
\frac{d\rho}{dE_F}=-\frac{e}{kT}S,\qquad
S=\sum_i z_i^2c_i+\sum_T N_T\,\mathrm{var}_T(z)>0 .
\label{eq:slope}
\end{equation}
The inequality holds because $p$ and $n$ are positive. As $E_F\to-\infty$ the hole density diverges, negative free species vanish and the charge of the fixed centres stays bounded, so $\rho\to+\infty$. The opposite limit gives $\rho\to-\infty$. With the strict slope, neutrality therefore has exactly one root.

Small changes in energies and total densities must leave $\rho=0$. At fixed $E_F$, energy errors change the mean charge of a centre by $-\mathrm{cov}_T(z,dE)/kT$, where the covariance is taken over its states. Adding the shift of $E_F$ through Eq.~\eqref{eq:slope} gives, to first order,
\begin{equation}
dE_F=-\frac{\sum_i z_ic_i\,dE_i+\sum_T N_T\,\mathrm{cov}_T(z,dE)-kT\sum_T\langle z\rangle_T\,dN_T}{S}.
\label{eq:error}
\end{equation}

\subsection{Problem and data}

A model crystal of Mg-doped GaN is equilibrated with hydrogen at $T=1000$ K. Three readings, made for this exercise and rounded as data are, represent the densities at that temperature. Their standard uncertainties are independent.

\begin{center}
\begin{tabular}{lcc}
Reading & Value (cm$^{-3}$) & Uncertainty (cm$^{-3}$)\\
\hline
Total Mg, $N$ & $3.00 \times 10^{19}$ & $10^{18}$\\
Total hydrogen, $H$ & $2.20 \times 10^{19}$ & $3.0 \times 10^{17}$\\
Mg--H complexes, $M$ & $1.80 \times 10^{19}$ & $3.0 \times 10^{17}$
\end{tabular}
\end{center}

Infer the Fermi level, the formation energy $E_H$ of isolated H$^+$ at $E_F=0$, and the binding energy $E_b$ of H$^+$ to Mg$^-$.

The model admits three states of Mg: ionized Mg$^-$, neutral Mg$^0$ with a bound hole, and the neutral complex. Hydrogen is either isolated H$^+$ or part of a complex, and no other charged defects are present. The assumed effective densities of states at $T$ are $N_v=3.0 \times 10^{20}$ cm$^{-3}$ and $N_c=1.4 \times 10^{19}$ cm$^{-3}$. The acceptor level is assumed to lie $\varepsilon_A=0.20$ eV above the valence-band edge, with an assumed multiplicity $g=4$ of Mg$^0$ relative to Mg$^-$. There are assumed to be $N_s=4.0 \times 10^{22}$ cm$^{-3}$ sites for isolated H$^+$ and $w=4$ configurations of each complex. The compiled 300 K gap of GaN, $E_g=3.44$ eV (Wing 2021), is assumed to apply at $T$ as well.

\subsection{Inversion}

The isolated hydrogen density is $D=H-M=4.00 \times 10^{18}$ cm$^{-3}$, and the density of Mg outside complexes is $A=N-M=1.20 \times 10^{19}$ cm$^{-3}$. With these densities held at their readings, neutrality reads
\begin{equation}
p-n+D=a,\qquad a=Af,\qquad
f=\frac{1}{1+p/p_1},\qquad
p_1=\frac{N_v}{g}e^{-\varepsilon_A/kT},
\label{eq:neutral}
\end{equation}
where $a$ is the density of Mg$^-$, $p=N_ve^{-E_F/kT}$ and $n=N_ce^{-(E_g-E_F)/kT}$. The theorem applies with $D$ as a fixed charge and $A$ as the density of a two-state centre, so the readings select one Fermi level.

Dropping $n$ and multiplying by $1+p/p_1$ gives $p^2+(p_1+D)p-p_1(A-D)=0$. Since $A-D=N-H>0$, its positive solution is
\begin{equation}
p=\frac{-(p_1+D)+\sqrt{(p_1+D)^2+4p_1(N-H)}}{2}.
\label{eq:p}
\end{equation}
This yields $p=3.87 \times 10^{18}$ cm$^{-3}$ and
\begin{equation}
E_F=kT\ln\frac{N_v}{p}=0.375\ \mathrm{eV}.
\end{equation}
At this level $n/p=1.3 \times 10^{-15}$, and the root of Eq.~\eqref{eq:neutral} with $n$ retained agrees to a relative accuracy of $10^{-6}$.

The hydrogen energies follow from the two equilibrium laws
\begin{equation}
D=N_se^{-(E_H+E_F)/kT},\qquad
\frac{M}{a}=w\,e^{-(E_H+E_F-E_b)/kT}=w\frac{D}{N_s}e^{E_b/kT}.
\label{eq:laws}
\end{equation}
With $a=7.87 \times 10^{18}$ cm$^{-3}$, they give
\begin{align}
E_H&=kT\ln\frac{N_s}{D}-E_F=0.419\ \mathrm{eV},\\
E_b&=kT\ln\frac{N_sM}{wDa}=0.746\ \mathrm{eV}.
\end{align}
As a check, these energies can be put into the forward problem, where only $N$ and the hydrogen reservoir are fixed. Its unique neutral root returns the inferred $E_F$, $D$ and $M$.

\subsection{From data errors to inferred energies}

For the inversion, $D$ and $A$ are the densities that vary, with mean charges $+1$ and $-f$. Equation~\eqref{eq:error} becomes
\begin{equation}
dE_F=\frac{kT}{S_r}\left[dH-(1-f)\,dM-f\,dN\right],\qquad
S_r=p+n+Af(1-f),
\label{eq:dEF}
\end{equation}
because $dD=dH-dM$ and $dA=dN-dM$. Differentiating the expressions for the hydrogen energies, with $d\ln f=(1-f)\,dE_F/kT$, gives
\begin{align}
dE_H&=-dE_F-kT\,\frac{dH-dM}{D},\label{eq:dEH}\\
dE_b&=kT\left[\frac{dM}{M}-\frac{dH-dM}{D}-\frac{dN-dM}{A}\right]-(1-f)\,dE_F .
\label{eq:dEb}
\end{align}

The table lists the first-order shifts, in meV, when each reading is raised by one standard uncertainty. Independent contributions are added in quadrature. The assumed parameters are held fixed.

\begin{center}
\begin{tabular}{lccc}
Source & $dE_F$ & $dE_H$ & $dE_b$\\
\hline
$N$ & $-8.6$ & $8.6$ & $-4.2$\\
$H$ & $3.9$ & $-10.4$ & $-7.8$\\
$M$ & $-1.4$ & $7.8$ & $10.5$\\
\hline
Combined uncertainty & $9.5$ & $15.6$ & $13.8$
\end{tabular}
\end{center}

\subsection{Carrying the inferred energies forward}

In the forward problem, isolated hydrogen responds to $E_F$ and Mg is a three-state centre of density $N$. The slope factor is
\begin{equation}
S_f=p+n+D+a\left(1-\frac{a}{N}\right)
=S_r+D+\frac{a^2M}{AN}.
\label{eq:Sf}
\end{equation}
Thus $S_f>S_r$. A given small error in fixed charge shifts $E_F$ by a factor $S_f/S_r=2.08$ more when the hydrogen densities are held than when hydrogen can exchange with its reservoir.

Relative to Mg$^-$, the complex has the energy error $dE_H-dE_b$. Its covariance with charge contributes $(aM/N)(dE_H-dE_b)$, so Eq.~\eqref{eq:error} gives
\begin{equation}
dE_F=-\frac{D\,dE_H+(aM/N)(dE_H-dE_b)+kT(a/N)\,dN}{S_f}.
\label{eq:forward}
\end{equation}
Inserting Eqs.~\eqref{eq:dEH} and~\eqref{eq:dEb} recovers Eq.~\eqref{eq:dEF} for each reading.

This recovery requires the correlations among $E_H$, $E_b$ and $N$, which share the same data. Treating their errors as independent in Eq.~\eqref{eq:forward} would give an uncertainty of $11.1$ meV in $E_F$, instead of $9.5$ meV. The inferred energies must therefore be passed on with their covariances, or the three readings must be propagated directly.